# Gibbs minimisation for a silicon-hydrogen-chlorine vapour with element multipliers: a program that tests the result

```python
"""
Result under test: the ideal-gas Gibbs energy at fixed T, P and element amounts
is minimal when mu_i = sum_e lambda_e A_ei, and then every balanced reaction nu
has sum_i nu_i mu_i = 0.
n_i: amount of species i (mol); A: atoms of element e in species i;
b: element amounts (mol); g_i: standard chemical potential / RT;
lambda_e: element multiplier / RT; x_i: mole fraction. P0 = 1 bar.
Energies: frozen-core MP2/def2-SVP with additive def2-TZVP correction.
Geometries and force constants are rough typical values. The vapour is solved
first without solid silicon.
"""
import os
for variable in ('OMP_NUM_THREADS', 'OPENBLAS_NUM_THREADS', 'MKL_NUM_THREADS'):
    os.environ[variable] = '1'
import numpy as np
import mpmath as mp
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, least_squares
from pyscf import gto, scf, lib
from pyscf import mp as perturbation
from pyscf.data import elements

lib.num_threads(1)
HARTREE = sc.physical_constants['Hartree energy'][0]
KJ = HARTREE * sc.N_A / 1000
AMU = sc.atomic_mass
P0 = 1.0e5
T0 = 1400.0
P = 760 * sc.torr
LNP = np.log(P / P0)
ELEMENTS = ['Si', 'H', 'Cl']
SPECIES = ['H2', 'HCl', 'SiCl4', 'SiHCl3', 'SiH2Cl2', 'SiH3Cl', 'SiH4', 'SiCl2']
OMITTED = ['H', 'SiCl3']

# ---------- molecules: central atom first, lengths in angstrom ----------
TETRA = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
BOND = {'H': 1.48, 'Cl': 2.03}


def silane(ligands):
    return [('Si', np.zeros(3))] + [(s, BOND[s] * TETRA[i])
                                    for i, s in enumerate(ligands)]


half = np.radians(101.0) / 2
ATOMS = {
    'H2': [('H', np.zeros(3)), ('H', np.array([0, 0, 0.74]))],
    'HCl': [('H', np.zeros(3)), ('Cl', np.array([0, 0, 1.28]))],
    'SiCl4': silane(['Cl'] * 4), 'SiHCl3': silane(['H'] + ['Cl'] * 3),
    'SiH2Cl2': silane(['H', 'H', 'Cl', 'Cl']),
    'SiH3Cl': silane(['H'] * 3 + ['Cl']), 'SiH4': silane(['H'] * 4),
    'SiCl2': [('Si', np.zeros(3)),
              ('Cl', 2.08 * np.array([np.sin(half), 0, np.cos(half)])),
              ('Cl', 2.08 * np.array([-np.sin(half), 0, np.cos(half)]))],
    'H': [('H', np.zeros(3))], 'SiCl3': silane(['Cl'] * 3)}
SIGMA = {'H2': 2, 'HCl': 1, 'SiCl4': 12, 'SiHCl3': 3, 'SiH2Cl2': 2,
         'SiH3Cl': 3, 'SiH4': 12, 'SiCl2': 2, 'H': 1, 'SiCl3': 3}
SPIN = {'H': 1, 'SiCl3': 1}
LIGAND_K = {'H': 280.0, 'Cl': 300.0}                    # N/m
SPECIAL_K = {'H2': 575.0, 'HCl': 515.0, 'SiCl2': 240.0}  # N/m
BEND_K = 18.0                                           # N/m


def build(atoms, spin, basis):
    return gto.M(atom=[(s, tuple(r)) for s, r in atoms], basis=basis,
                 spin=spin, unit='Angstrom', verbose=0)


def correlation(mf, frozen, restricted):
    """Density-fitted MP2 energy with Si and Cl cores frozen."""
    tensor = np.vstack([lib.unpack_tril(np.array(part))
                        for part in mf.with_df.loop()])
    spins = []
    for s in range(1 if restricted else 2):
        c = mf.mo_coeff if restricted else mf.mo_coeff[s]
        e = mf.mo_energy if restricted else mf.mo_energy[s]
        occ = mf.mo_occ if restricted else mf.mo_occ[s]
        count = int(np.sum(occ > 0))
        temp = np.tensordot(tensor, c[:, frozen:count], axes=(1, 0))
        fitted = np.tensordot(temp, c[:, count:], axes=(1, 0))
        fitted = np.ascontiguousarray(fitted.transpose(1, 0, 2))
        spins.append((fitted, e[frozen:count], e[count:]))
    if restricted:
        spins.append(spins[0])
    result = 0.0
    for s in range(1 if restricted else 2):
        fitted, eo, ev = spins[s]
        for i in range(len(eo)):
            for j in range(i):
                integral = fitted[i].T @ fitted[j]
                gap = eo[i] + eo[j] - ev[:, None] - ev[None, :]
                result += (2 if restricted else 1) * 0.5 * np.sum(
                    (integral - integral.T)**2 / gap)
    left, eo_a, ev_a = spins[0]
    right, eo_b, ev_b = spins[1]
    for i in range(len(eo_a)):
        for j in range(len(eo_b)):
            gap = eo_a[i] + eo_b[j] - ev_a[:, None] - ev_b[None, :]
            result += np.sum((left[i].T @ right[j])**2 / gap)
    return result


def mp2_energy(atoms, spin=0, basis='def2-svp'):
    mol = build(atoms, spin, basis)
    mf = scf.UHF(mol) if spin else scf.RHF(mol)
    if len(atoms) > 1:
        mf = mf.density_fit()
    mf.conv_tol = 1e-8
    energy = mf.kernel()
    assert mf.converged
    if len(atoms) == 1:
        return energy   # the only atom used is H, which has one electron
    frozen = 5 * sum(s != 'H' for s, _ in atoms)
    return energy + correlation(mf, frozen, spin == 0)


def masses(name):
    return np.array([elements.MASSES[elements.charge(s)]
                     for s, _ in ATOMS[name]]) * AMU


def frequencies(name):
    """Angular frequencies of the valence force field, rad/s."""
    atoms = ATOMS[name]
    count = len(atoms)
    if count == 1:
        return np.array([])
    xyz = np.array([r for _, r in atoms]) * 1e-10
    bonds = xyz[1:] - xyz[0]
    length = np.linalg.norm(bonds, axis=1)
    unit = bonds / length[:, None]
    hess = np.zeros((3 * count, 3 * count))
    for i in range(count - 1):
        grad = np.zeros((count, 3))
        grad[i + 1], grad[0] = unit[i], -unit[i]
        k = SPECIAL_K.get(name, LIGAND_K[atoms[i + 1][0]])
        hess += k * np.outer(grad, grad)
        for j in range(i):
            cosine = unit[i] @ unit[j]
            sine = np.sqrt(1 - cosine**2)
            grad = np.zeros((count, 3))
            grad[i + 1] = (cosine * unit[i] - unit[j]) / (length[i] * sine)
            grad[j + 1] = (cosine * unit[j] - unit[i]) / (length[j] * sine)
            grad[0] = -grad[i + 1] - grad[j + 1]
            grad *= np.sqrt(length[i] * length[j])
            hess += BEND_K * np.outer(grad, grad)
    weight = np.repeat(np.sqrt(masses(name)), 3)
    values = np.linalg.eigvalsh(hess / np.outer(weight, weight))
    rigid = 5 if count == 2 else 6
    assert np.max(np.abs(values[:rigid])) < 1e-9 * values[-1]
    assert values[rigid] > 1e-5 * values[-1]
    return np.sqrt(values[rigid:])


def inertia(name):
    m = masses(name)
    xyz = np.array([r for _, r in ATOMS[name]]) * 1e-10
    xyz = xyz - m @ xyz / m.sum()
    return np.linalg.eigvalsh(np.eye(3) * np.sum(m * np.sum(xyz**2, axis=1))
                              - (xyz.T * m) @ xyz)


OMEGA = {s: frequencies(s) for s in ATOMS}
INERTIA = {s: inertia(s) for s in ATOMS}
MASS = {s: masses(s).sum() for s in ATOMS}


def log_rotation(name, T):
    size = len(ATOMS[name])
    if size == 1:
        return 0.0
    ratio = 8 * np.pi**2 * INERTIA[name] * sc.k * T / sc.h**2
    if size == 2:
        return np.log(ratio[-1] / SIGMA[name])
    return np.log(np.sqrt(np.pi) / SIGMA[name]) + 0.5 * np.sum(np.log(ratio))


def log_partition(name, T, kscale=1.0):
    """ln q at P0, vibrational energies counted from the potential minimum."""
    trans = np.log((2 * np.pi * MASS[name] * sc.k * T / sc.h**2)**1.5
                   * sc.k * T / P0)
    y = sc.hbar * OMEGA[name] * np.sqrt(kscale) / (sc.k * T)
    vib = -np.sum(y / 2 + np.log1p(-np.exp(-y)))
    return trans + log_rotation(name, T) + vib + np.log(SPIN.get(name, 0) + 1)


# ---------- partition functions against explicit level sums ----------
J = np.arange(400)
theta = sc.hbar**2 / (2 * INERTIA['H2'][-1] * sc.k)
spin_weight = np.where(J % 2 == 0, 0.25, 0.75)
h2_sum = np.sum(spin_weight * (2*J + 1) * np.exp(-theta * J * (J + 1) / T0))
h2_rot_error = np.exp(log_rotation('H2', T0)) / h2_sum - 1
assert abs(h2_rot_error) < 0.03   # leading quantum correction is theta/(3T)
theta = sc.hbar**2 / (2 * INERTIA['SiH4'][-1] * sc.k)
top_sum = np.sum((2*J + 1.0)**2 * np.exp(-theta * J * (J + 1) / T0)) / 12
assert abs(np.exp(log_rotation('SiH4', T0)) / top_sum - 1) < 0.003
y = sc.hbar * OMEGA['SiCl4'][0] / (sc.k * T0)
level_sum = np.sum(np.exp(-y * (np.arange(2000) + 0.5)))
assert abs(np.exp(-y / 2) / (1 - np.exp(-y)) / level_sum - 1) < 1e-10
m_cl = masses('SiCl4')[1]
for value in (np.sqrt(3 * BEND_K / m_cl), np.sqrt(LIGAND_K['Cl'] / m_cl)):
    assert np.min(np.abs(OMEGA['SiCl4'] / value - 1)) < 1e-8

# ---------- electronic energies and basis correction ----------
RAW = {s: mp2_energy(ATOMS[s], SPIN.get(s, 0)) for s in SPECIES + OMITTED}
reference = scf.RHF(build(ATOMS['HCl'], 0, 'def2-svp'))
reference_energy = reference.kernel()
reference_energy += perturbation.MP2(reference, frozen=5).kernel()[0]
assert abs(reference_energy - RAW['HCl']) < 2e-4   # density-fitting error
FINE = {s: mp2_energy(ATOMS[s], basis='def2-tzvp')
        for s in ['H2', 'HCl', 'SiH4', 'SiH3Cl', 'SiH2Cl2', 'SiCl2']}


def exchange(e):
    return (e['SiH2Cl2'] + 2*e['H2'] - e['SiH4'] - 2*e['HCl']) / 2


def first_exchange(e):
    return e['SiH3Cl'] + e['H2'] - e['SiH4'] - e['HCl']


def elimination(e):
    return e['SiCl2'] + e['H2'] - e['SiH2Cl2']


d_exchange = exchange(FINE) - exchange(RAW)
d_elimination = elimination(FINE) - elimination(RAW)
additivity_error = first_exchange(FINE) - first_exchange(RAW) - d_exchange
assert abs(additivity_error) * KJ < 3.0
ENERGY = dict(RAW)
for chlorine, s in enumerate(['SiH4', 'SiH3Cl', 'SiH2Cl2', 'SiHCl3', 'SiCl4']):
    ENERGY[s] += chlorine * d_exchange
ENERGY['SiCl2'] += 2 * d_exchange + d_elimination
ENERGY['SiCl3'] += 3 * d_exchange


def stretch_check(name, d=0.03):
    def moved(step):
        return [ATOMS[name][0]] + [(s, r * (1 + step / np.linalg.norm(r)))
                                  for s, r in ATOMS[name][1:]]
    plus, minus = mp2_energy(moved(d)), mp2_energy(moved(-d))
    curve = (plus + minus - 2 * RAW[name]) / d**2
    slope = (plus - minus) / (2 * d)
    k = curve * HARTREE / 1e-20 / (len(ATOMS[name]) - 1)
    return k, slope**2 / (2 * curve) * KJ


STRETCH = {s: stretch_check(s) for s in ['HCl', 'SiH4', 'SiCl2']}
for s, (k, relaxation) in STRETCH.items():
    model = SPECIAL_K.get(s, LIGAND_K['H'])
    assert abs(k / model - 1) < 0.30   # rounded constants omit couplings
    assert 0 <= relaxation < 4.0


# ---------- Gibbs minimisation ----------
def formula(name):
    symbols = [s for s, _ in ATOMS[name]]
    return [symbols.count(e) for e in ELEMENTS]


A = np.array([formula(s) for s in SPECIES], float).T
feed = np.array([20, 0, 0, 1, 0, 0, 0, 0], float)
b = A @ feed
start = np.array([19.75, .35, .1, .6, .1, .05, .05, .1])
assert np.allclose(A @ start, b, atol=1e-12)


def minimise(matrix, amount, g, initial):
    """Damped Newton iteration in ln n and ln N."""
    ln_n, ln_total = np.log(initial), np.log(initial.sum())
    size = len(amount)
    history = []
    for _ in range(500):
        n, total = np.exp(ln_n), np.exp(ln_total)
        mu = g + LNP + ln_n - ln_total
        system = np.zeros((size + 1, size + 1))
        system[:size, :size] = (matrix * n) @ matrix.T
        system[:size, size] = system[size, :size] = matrix @ n
        system[size, size] = n.sum() - total
        rhs = np.append(amount - matrix @ n + matrix @ (n * mu),
                        total - n.sum() + n @ mu)
        scale = 1 / np.sqrt(np.append(np.diag(system)[:size], total))
        answer = scale * np.linalg.solve(system * np.outer(scale, scale),
                                         rhs * scale)
        lam, d_total = answer[:size], answer[size]
        d_n = d_total + matrix.T @ lam - mu
        largest = max(5 * abs(d_total), np.max(np.abs(d_n)), 1e-300)
        damping = min(1.0, 2.0 / largest)
        ln_n = ln_n + damping * d_n
        ln_total += damping * d_total
        history.append(largest)
        if largest < 1e-9:
            return np.exp(ln_n), lam, history
    raise RuntimeError('Gibbs minimisation did not converge')


def standard_data(T, energy, kscale=1.0):
    mu0 = np.array([energy[s] * HARTREE / (sc.k * T)
                    - log_partition(s, T, kscale) for s in SPECIES])
    zero = np.linalg.solve(A[:, :3].T, mu0[:3])
    return mu0 - A.T @ zero, zero


def gibbs(n, g):
    return n @ (g + LNP + np.log(n / n.sum()))


g, zero = standard_data(T0, ENERGY)
n, lam, history = minimise(A, b, g, start)
x = n / n.sum()
assert np.allclose(A @ n, b, rtol=1e-9)
other, _, _ = minimise(A, b, g, np.ones(len(n)))
assert np.allclose(np.log(other), np.log(n), atol=1e-7)

null = sp.Matrix(A.astype(int)).nullspace()
reactions = np.array([[int(v) for v in vector] for vector in null])
assert len(reactions) == len(SPECIES) - np.linalg.matrix_rank(A) == 5
assert np.all(A @ reactions.T == 0)
assert np.array_equal(reactions[:, 3:], np.eye(5, dtype=int))

# Differentiate G itself along each reaction at high precision.
with mp.workdps(40):
    def exact_gibbs(v, extent):
        amounts = [mp.mpf(float(q)) + int(w) * extent for q, w in zip(n, v)]
        total = mp.fsum(amounts)
        return mp.fsum(q * (mp.mpf(float(h)) + mp.mpf(float(LNP))
                            + mp.log(q / total)) for q, h in zip(amounts, g))
    slopes = np.array([float(mp.diff(lambda t, v=v: exact_gibbs(v, t), 0))
                       for v in reactions])
assert np.max(np.abs(slopes)) < 1e-7


# Solve the mass-action equations without element multipliers.
def mass_action(log_basis):
    log_rest = -reactions @ (g + LNP) - reactions[:, :3] @ log_basis
    return np.exp(np.append(log_basis, log_rest))


def balance_error(log_basis):
    fractions = mass_action(log_basis)
    atoms = A @ fractions
    return np.array([np.log(fractions.sum()),
                     np.log(atoms[1] / atoms[0] / (b[1] / b[0])),
                     np.log(atoms[2] / atoms[0] / (b[2] / b[0]))])


solution = least_squares(balance_error, np.log(start[:3] / start.sum()),
                         xtol=1e-14, ftol=1e-14, gtol=1e-14, max_nfev=500)
assert np.max(np.abs(solution.fun)) < 1e-8
route_difference = np.max(np.abs(np.log(mass_action(solution.x) / x)))
assert route_difference < 1e-6

# Finite feasible displacements test a minimum, not just a stationary point.
rng = np.random.default_rng(4)
for _ in range(200):
    displacement = (rng.normal(size=5) * n[3:]) @ reactions
    negative = displacement < 0
    limit = np.min(n[negative] / -displacement[negative])
    trial = n + rng.uniform(0.1, 0.8) * limit * displacement
    assert gibbs(trial, g) > gibbs(n, g)
assert gibbs(n, g) < gibbs(start, g)

basis = np.linalg.qr(reactions.T.astype(float))[0]
curvature = basis.T @ (np.diag(1 / n) - 1 / n.sum()) @ basis
assert np.min(np.linalg.eigvalsh(curvature)) > 0
assert abs(gibbs(n, g) - lam @ b) < 1e-7
for e in range(3):
    db = np.zeros(3)
    db[e] = 1e-4
    up, down = minimise(A, b + db, g, n)[0], minimise(A, b - db, g, n)[0]
    assert abs((gibbs(up, g) - gibbs(down, g)) / 2e-4 - lam[e]) < 1e-5
shift = np.array([2.0, -1.0, 3.0])
shifted, shifted_lam, _ = minimise(A, b, g + A.T @ shift, start)
assert np.allclose(np.log(shifted), np.log(n), atol=1e-7)
assert np.allclose(shifted_lam - lam, shift, atol=1e-7)

# ---------- omitted vapour species ----------
A_extra = np.array([formula(s) for s in OMITTED], float).T
g_extra = np.array([ENERGY[s] * HARTREE / (sc.k*T0) - log_partition(s, T0)
                    for s in OMITTED]) - A_extra.T @ zero
x_extra = np.exp(A_extra.T @ lam - g_extra - LNP)
full, _, _ = minimise(np.hstack([A, A_extra]), b, np.append(g, g_extra),
                      np.append(n, [1e-3, 1e-3]))
full_x = full / full.sum()
silicon_share = x_extra[1] / (A[0] @ x)
assert np.max(np.abs(full_x[-2:] / x_extra - 1)) < 10 * silicon_share + 1e-5

# ---------- solid silicon, rough thermochemical anchor ----------
SILANE_HEAT = 40.0   # kJ/mol at 0 K, rough typical value
DEBYE = 640.0        # K, rough typical value


def solid_potential(T, energy, zero_point):
    def ground(s):
        return energy[s] * HARTREE + sc.hbar * OMEGA[s].sum() / 2
    cold = (ground('SiH4') - 2*ground('H2')
            - SILANE_HEAT * 1000 / sc.N_A) / (sc.k * T)
    y = DEBYE / T
    integral = quad(lambda t: t**3 / np.expm1(t) if t else 0.0, 0, y)[0]
    return (cold + 3 * np.log1p(-np.exp(-y)) - 3 * integral / y**3
            - zero_point[0])


def deposition(energy):
    gg, zz = standard_data(T0, energy)
    nn, ll, _ = minimise(A, b, gg, start)
    solid = solid_potential(T0, energy, zz)
    excess = ll[0] - solid
    if excess <= 0:
        return nn / nn.sum(), np.exp(excess), 0.0

    def mismatch(log_si):
        amount = np.array([np.exp(log_si), b[1], b[2]])
        return minimise(A, amount, gg, start)[1][0] - solid
    root = brentq(mismatch, np.log(1e-4), 0.0)
    return nn / nn.sum(), np.exp(excess), 1 - np.exp(root)


x_main, saturation, deposit = deposition(ENERGY)
x_raw, saturation_raw, deposit_raw = deposition(RAW)
assert np.allclose(x_main, x)
g_stiff, _ = standard_data(T0, ENERGY, 1.1)
n_stiff, _, _ = minimise(A, b, g_stiff, start)
x_stiff = n_stiff / n_stiff.sum()
diameter = 0.6e-9   # m, rough hard-sphere diameter
covolume = 2 * np.pi * diameter**3 / 3 * P / (sc.k * T0)

# ---------- numbers for the worked example ----------
RT = sc.R * T0 / 1000
print(f'T = {T0:.0f} K; P = {P/sc.torr:.0f} Torr; RT = {RT:.4f} kJ/mol')
print(f'feed: SiHCl3 = {feed[3]:.0f} mol; H2 = {feed[0]:.0f} mol')
print('element amounts Si, H, Cl (mol):', *[f'{v:.0f}' for v in b])
print('species: E (hartree), ln q, g, mole fraction, pressure (Torr)')
for i, s in enumerate(SPECIES):
    print(f'{s:8s} {ENERGY[s]:.6f} {log_partition(s,T0):.3f} '
          f'{g[i]:.4f} {x[i]:.5e} {x[i]*P/sc.torr:.5e}')
print('lambda/RT for Si, H, Cl:', *[f'{v:.6f}' for v in lam])
print(f'total gas = {n.sum():.6f} mol; Gmin/RT = {gibbs(n,g):.6f} mol')
print(f'initial G/RT = {gibbs(start,g):.6f} mol')
print('Newton iterations:', len(history), '; last largest log steps:',
      *[f'{v:.1e}' for v in history[-4:]])
print('reaction: standard dG, RT ln Q, total dG (kJ/mol)')
for i, v in enumerate(reactions):
    standard = v @ g * RT
    quotient = v @ (LNP + np.log(x)) * RT
    left = ' + '.join(f'{-w} {s}' for w, s in zip(v, SPECIES) if w < 0)
    right = ' + '.join(f'{w} {s}' for w, s in zip(v, SPECIES) if w > 0)
    print(f'{left} -> {right}: {standard:.4f}, {quotient:.4f}, '
          f'{slopes[i]*RT:.1e}')
print(f'mass-action route: largest difference in ln x = {route_difference:.1e}')
print('T (K): mole fractions of SiCl4, SiHCl3, SiCl2, HCl')
for T in (1000.0, 1200.0, 1400.0):
    gt, _ = standard_data(T, ENERGY)
    nt, _, _ = minimise(A, b, gt, start)
    xt = nt / nt.sum()
    print(f'{T:.0f}: {xt[2]:.4e}, {xt[3]:.4e}, {xt[7]:.4e}, {xt[1]:.4e}')
print(f'def2-TZVP shift per H/Cl exchange = {d_exchange*KJ:.2f} kJ/mol')
print(f'def2-TZVP shift of elimination = {d_elimination*KJ:.2f} kJ/mol')
print(f'SiH3Cl additivity error = {additivity_error*KJ:.2f} kJ/mol')
print('without basis correction: x of SiCl4, SiHCl3, SiCl2, HCl:',
      *[f'{x_raw[i]:.3e}' for i in (2, 3, 7, 1)])
print('10% larger force constants: x of SiCl4, SiHCl3, SiCl2, HCl:',
      *[f'{x_stiff[i]:.3e}' for i in (2, 3, 7, 1)])
for s, (k, relaxation) in STRETCH.items():
    print(f'{s}: MP2 stretch k = {k:.1f} N/m; relaxation = '
          f'{relaxation:.3f} kJ/mol')
for i, s in enumerate(OMITTED):
    print(f'omitted {s}: predicted x = {x_extra[i]:.3e}; '
          f'included x = {full_x[-2+i]:.3e}')
print(f'classical H2 rotation error = {100*h2_rot_error:.2f} %')
print(f'hard-sphere correction b P/RT = {covolume:.2e}')
print(f'rough silane heat = {SILANE_HEAT:.0f} kJ/mol; Debye T = {DEBYE:.0f} K')
print(f'solid Si: saturation ratio = {saturation:.2e}; '
      f'deposited Si = {100*deposit:.1f} %')
print(f'without basis correction: saturation ratio = {saturation_raw:.2e}; '
      f'deposited Si = {100*deposit_raw:.1f} %')
print('every check passed')
```

Output:

```
T = 1400 K; P = 760 Torr; RT = 11.6402 kJ/mol
feed: SiHCl3 = 1 mol; H2 = 20 mol
element amounts Si, H, Cl (mol): 1 41 3
species: E (hartree), ln q, g, mole fraction, pressure (Torr)
H2       -1.154922 15.335 0.0000 9.41248e-01 7.15349e+02
HCl      -460.083179 22.895 0.0000 1.21626e-02 9.24359e+00
SiCl4    -2127.117890 45.892 0.0000 1.21788e-02 9.25589e+00
SiHCl3   -1668.155668 41.484 4.5086 1.03802e-02 7.88896e+00
SiH2Cl2  -1209.191404 36.109 10.4450 2.12199e-03 1.61271e+00
SiH3Cl   -750.228330 29.938 16.9100 2.55700e-04 1.94332e-01
SiH4     -291.269074 22.799 23.4806 2.77226e-05 2.10692e-02
SiCl2    -1207.972902 37.389 8.1709 2.16249e-02 1.64349e+01
lambda/RT for Si, H, Cl: 13.095236 -0.023693 -4.372533
total gas = 21.464159 mol; Gmin/RT = -0.993766 mol
initial G/RT = -0.222620 mol
Newton iterations: 7 ; last largest log steps: 3.7e-02 3.3e-04 2.7e-08 1.8e-14
reaction: standard dG, RT ln Q, total dG (kJ/mol)
1 H2 + 1 SiCl4 -> 1 HCl + 1 SiHCl3: 52.4816, -52.4816, 1.6e-14
2 H2 + 1 SiCl4 -> 2 HCl + 1 SiH2Cl2: 121.5826, -121.5826, 4.6e-15
3 H2 + 1 SiCl4 -> 3 HCl + 1 SiH3Cl: 196.8362, -196.8362, 4.3e-15
4 H2 + 1 SiCl4 -> 4 HCl + 1 SiH4: 273.3196, -273.3196, -4.4e-15
1 H2 + 1 SiCl4 -> 2 HCl + 1 SiCl2: 95.1115, -95.1115, -1.0e-15
mass-action route: largest difference in ln x = 2.9e-14
T (K): mole fractions of SiCl4, SiHCl3, SiCl2, HCl
1000: 1.3498e-02, 2.3250e-02, 3.9211e-04, 2.9727e-04
1200: 1.3745e-02, 1.9336e-02, 6.7409e-03, 2.1240e-03
1400: 1.2179e-02, 1.0380e-02, 2.1625e-02, 1.2163e-02
def2-TZVP shift per H/Cl exchange = -22.59 kJ/mol
def2-TZVP shift of elimination = -7.76 kJ/mol
SiH3Cl additivity error = -0.99 kJ/mol
without basis correction: x of SiCl4, SiHCl3, SiCl2, HCl: 4.073e-03 9.134e-03 2.625e-02 3.154e-02
10% larger force constants: x of SiCl4, SiHCl3, SiCl2, HCl: 1.203e-02 9.497e-03 2.298e-02 1.321e-02
HCl: MP2 stretch k = 551.5 N/m; relaxation = 0.023 kJ/mol
SiH4: MP2 stretch k = 321.5 N/m; relaxation = 0.007 kJ/mol
SiCl2: MP2 stretch k = 304.2 N/m; relaxation = 0.001 kJ/mol
omitted H: predicted x = 3.811e-05; included x = 3.811e-05
omitted SiCl3: predicted x = 2.527e-05; included x = 2.526e-05
classical H2 rotation error = -2.08 %
hard-sphere correction b P/RT = 2.37e-03
rough silane heat = 40 kJ/mol; Debye T = 640 K
solid Si: saturation ratio = 1.24e+01; deposited Si = 25.5 %
without basis correction: saturation ratio = 2.07e+02; deposited Si = 83.2 %
every check passed
```
